# One imaginary frequency does not identify the hop: a program that tests the result

```python
"""
Result under test: one imaginary frequency at a saddle does not identify the
minima it joins; steepest descent on BOTH sides does.
Model: V(x,y) = U(x) + (k/2)*(y-g(x))**2, g = b*(1-w), w = (x/a)**2.
Four-well U: minima A, C, D, B along x, with saddles P (A-C), M (C-D), R (D-B).
Two-well U: minima A, B and saddle M, with the same Hessian at M.
Units: nm, eV, s, K. Mass is converted to eV s^2/nm^2.
Rates: k1 = A->C, km = C->A, k2 = C->D = D->C (harmonic transition-state theory).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import expm
from scipy.ndimage import label
from scipy.optimize import root

a, b, k_valley = 0.4, 0.1, 400.0
mass_u, temperature = 28.0, 600.0
w_c, w_s = 0.12, 0.5
mass = mass_u * const.atomic_mass * 1e-18 / const.e
kB = const.k / const.e
hbar = const.hbar / const.e

X, Y, W = sp.symbols("x y w", real=True)


class Surface:
    def __init__(self, profile_w):
        profile = profile_w.subs(W, (X / a) ** 2)
        v = profile + k_valley / 2 * (Y - b * (1 - (X / a) ** 2)) ** 2
        grad = [sp.diff(v, q) for q in (X, Y)]
        self.U = sp.lambdify(X, profile, "numpy")
        self.V = sp.lambdify((X, Y), v, "numpy")
        self._g = sp.lambdify((X, Y), grad, "numpy")
        self._h = sp.lambdify((X, Y), sp.hessian(v, (X, Y)).tolist(), "numpy")

    def grad(self, r):
        return np.array(self._g(r[0], r[1]), dtype=float)

    def hess(self, r):
        return np.array(self._h(r[0], r[1]), dtype=float)


four = Surface(0.48 - 2.88 * W + 16.32 * W**2 - 25.92 * W**3 + 12 * W**4)
two = Surface(0.48 * (1 - W) ** 2 * ((1 - W) ** 4 + 4 * W**2))


def stationary_points(surface):
    found = []
    for x0 in np.linspace(-0.5, 0.5, 31):
        for y0 in (-0.05, 0.03, 0.11):
            res = root(surface.grad, [x0, y0], jac=surface.hess, tol=1e-12)
            r = res.x
            if abs(r[0]) > 0.6 or np.linalg.norm(surface.grad(r)) > 1e-8:
                continue
            if all(np.linalg.norm(r - q) > 1e-5 for q in found):
                found.append(r)
    return sorted(found, key=lambda r: r[0])


def negative_count(surface, r):
    return int(np.sum(np.linalg.eigvalsh(surface.hess(r)) < 0))


points4, points2 = stationary_points(four), stationary_points(two)
assert [negative_count(four, r) for r in points4] == [0, 1, 0, 1, 0, 1, 0]
assert [negative_count(two, r) for r in points2] == [0, 1, 0]
site = dict(zip("APCMDRB", points4))
site2 = dict(zip("AMB", points2))

# Positions and Hessian determinants against the factored profile.
for name, w0 in (("A", 1.0), ("P", w_s), ("C", w_c), ("M", 0.0)):
    expected = np.array([-a * np.sqrt(w0), b * (1 - w0)])
    assert np.allclose(site[name], expected, atol=1e-7)
    if w0 == 0:
        curvature = -2 * 48 * w_c * w_s / a**2
    else:
        others = [v for v in (w_c, w_s, 1.0) if v != w0]
        curvature = 4 * w0 / a**2 * 48 * (w0 - others[0]) * (w0 - others[1])
    det = np.linalg.det(four.hess(site[name]))
    assert np.isclose(det, k_valley * curvature, rtol=1e-5)

# The two surfaces cannot be told apart by these data.
assert np.allclose(four.hess(site["M"]), two.hess(site2["M"]), atol=1e-5)
assert abs(four.V(*site["M"]) - two.V(*site2["M"])) < 1e-9
for name in "AB":
    assert np.allclose(site[name], site2[name], atol=1e-7)
    assert abs(four.V(*site[name]) - two.V(*site2[name])) < 1e-9


def saddle_search(surface, start):
    r = np.array(start, dtype=float)
    for iteration in range(200):
        g = surface.grad(r)
        if np.linalg.norm(g) < 1e-10:
            break
        values, modes = np.linalg.eigh(surface.hess(r))
        parts = -(modes.T @ g) / np.abs(values)
        parts[0] *= -1  # uphill along the lowest mode
        step = modes @ parts
        r += step * min(1.0, 0.02 / np.linalg.norm(step))
    return r


search_start = (0.02, 0.0)
searched = saddle_search(four, search_start)
assert np.allclose(searched, site["M"], atol=1e-7)
assert np.allclose(saddle_search(two, search_start), site2["M"], atol=1e-7)
mode_M = np.linalg.eigh(four.hess(searched))[1][:, 0]
direction_AB = (site["B"] - site["A"]) / np.linalg.norm(site["B"] - site["A"])
overlap = abs(mode_M @ direction_AB)
assert overlap > 0.999999


def descend(surface, names, saddle, displacement):
    """Follow both sides, lower x first; return end labels and the paths."""
    mode = np.linalg.eigh(surface.hess(saddle))[1][:, 0]
    mode = mode * np.sign(mode[0])
    ends, paths = "", []
    for side in (-1, 1):
        sol = solve_ivp(lambda t, r: -surface.grad(r), (0, 4),
                        saddle + side * displacement * mode, method="Radau",
                        jac=lambda t, r: -surface.hess(r),
                        rtol=1e-8, atol=1e-11)
        assert sol.success
        assert np.all(np.diff(surface.V(*sol.y)) < 1e-8)
        hits = [n for n, r in names.items() if negative_count(surface, r) == 0
                and np.linalg.norm(sol.y[:, -1] - r) < 1e-5]
        assert len(hits) == 1
        ends += hits[0]
        paths.append(sol.y)
    return ends, paths


connections = {}
for name, expected in (("P", "AC"), ("M", "CD"), ("R", "DB")):
    connections[name], paths = descend(four, site, site[name], 1e-3)
    assert connections[name] == expected
    assert descend(four, site, site[name], 5e-3)[0] == expected
    if name == "M":
        reach_M = max(np.max(np.abs(p[0])) for p in paths)
control_ends = descend(two, site2, site2["M"], 1e-3)[0]
assert control_ends == "AB"
assert reach_M < abs(site["P"][0])


def lowest_pass(surface):
    """Lowest energy at which A and B lie in one connected grid region."""
    xs, ys = np.linspace(-0.5, 0.5, 401), np.linspace(-0.1, 0.2, 241)
    energy = surface.V(xs[:, None], ys[None, :])
    ia, ib = np.argmin(abs(xs + a)), np.argmin(abs(xs - a))
    iy = np.argmin(abs(ys))
    low, high = 0.1, 1.2
    for _ in range(15):
        middle = (low + high) / 2
        regions = label(energy < middle)[0]
        if regions[ia, iy] == regions[ib, iy]:
            high = middle
        else:
            low = middle
    return high


E = {name: float(four.V(*r)) for name, r in site.items()}
pass4, pass2 = lowest_pass(four), lowest_pass(two)
# Tolerance covers the finite grid spacing across the narrow valley.
assert abs(pass4 - (E["P"] - E["A"])) < 0.002
assert abs(pass2 - (E["M"] - E["A"])) < 0.002


def omegas(name):
    values = np.linalg.eigvalsh(four.hess(site[name]))
    return np.sign(values) * np.sqrt(np.abs(values) / mass)


def harmonic_rate(minimum, saddle, T):
    prefactor = np.prod(omegas(minimum)) / omegas(saddle)[1] / (2 * np.pi)
    return prefactor * np.exp(-(E[saddle] - E[minimum]) / (kB * T))


def flux_ceiling(T):
    """Classical one-way flux through x=-s per atom at x<-s."""
    s = abs(site["P"][0])
    z = quad(lambda x: np.exp(-four.U(x) / (kB * T)), -0.65, -s,
             points=[-a], epsabs=1e-13)[0]
    speed = np.sqrt(kB * T / (2 * np.pi * mass))
    return speed * np.exp(-four.U(s) / (kB * T)) / z


def all_rates(T):
    k1, km = harmonic_rate("A", "P", T), harmonic_rate("C", "P", T)
    k2 = harmonic_rate("C", "M", T)
    success_probability = k2 / (2 * k2 + km)
    return (k1, km, k2, success_probability, k1 * success_probability,
            harmonic_rate("A", "M", T), flux_ceiling(T))


k1, km, k2, p_B, k_AB, k_wrong, ceiling = all_rates(temperature)

# Probability of reaching B before A, from the time-dependent master equation.
generator = np.zeros((4, 4))  # columns are source states A, C, D, B
generator[:, 1] = [km, -(km + k2), k2, 0]
generator[:, 2] = [0, k2, -(km + k2), km]
absorbed = expm(generator * 60 / km)[:, 1]
assert abs(absorbed[3] - p_B) < 1e-7

# Flux ceiling again, from the full two-dimensional phase-space average.
s = abs(site["P"][0])
xs, ys = np.linspace(-0.65, -s, 1501), np.linspace(-0.35, 0.25, 1201)
thermal = kB * temperature
boltz = np.exp(-four.V(xs[:, None], ys[None, :]) / thermal)
z2 = trapezoid(trapezoid(boltz, ys, axis=1), xs)
line = trapezoid(np.exp(-four.V(-s, ys) / thermal), ys)
flux2 = np.sqrt(thermal / (2 * np.pi * mass)) * line / z2
assert abs(flux2 / ceiling - 1) < 1e-4
assert k_AB < ceiling < k_wrong

curv_A = np.linalg.det(four.hess(site["A"])) / k_valley
planar_harmonic = (np.sqrt(curv_A / mass) / (2 * np.pi)
                   * np.exp(-(E["P"] - E["A"]) / thermal))
anharmonic = ceiling / planar_harmonic


def quantum_ratio(omega):
    half = hbar * omega / (2 * thermal)
    return np.sinh(half) / half


half_barrier = hbar * abs(omegas("P")[0]) / (2 * thermal)
tunnelling = half_barrier / np.sin(half_barrier)
quantum = (np.prod([quantum_ratio(o) for o in omegas("A")])
           / quantum_ratio(omegas("P")[1]) * tunnelling)
# Both corrections must be far too small to repair the wrong assignment.
assert abs(anharmonic - 1) < 0.5 and abs(quantum - 1) < 0.2

print(f"a = {a:.2f} nm, b = {b:.2f} nm, k = {k_valley:.0f} eV/nm^2")
print(f"mass = {mass_u:.0f} u, T = {temperature:.0f} K, kT = {thermal:.4f} eV")
print("Four-well surface: x (nm), y (nm), energy (eV), negative eigenvalues")
for name, r in site.items():
    print(f"  {name}: {r[0]+0.0:8.4f} {r[1]+0.0:8.4f} {E[name]+0.0:8.4f}"
          f"   {negative_count(four, r)}")
print("Two-well surface: x (nm), y (nm), energy (eV), negative eigenvalues")
for name, r in site2.items():
    print(f"  {name}: {r[0]+0.0:8.4f} {r[1]+0.0:8.4f} {two.V(*r)+0.0:8.4f}"
          f"   {negative_count(two, r)}")
print(f"saddle search start: x = {search_start[0]:.2f}, "
      f"y = {search_start[1]:.2f} nm; it finds M")
h4, h2 = four.hess(site["M"]), two.hess(site2["M"])
print(f"Hessian at M, four-well: xx {h4[0,0]:.2f}, yy {h4[1,1]:.2f} eV/nm^2")
print(f"Hessian at M, two-well:  xx {h2[0,0]:.2f}, yy {h2[1,1]:.2f} eV/nm^2")
print(f"overlap of unstable mode at M with direction A-B = {overlap:.6f}")
for name in "PM":
    o = omegas(name) / (2e12 * np.pi)
    print(f"frequencies at {name}: {abs(o[0]):.3f} (imaginary), {o[1]:.3f} THz")
o = omegas("A") / (2e12 * np.pi)
print(f"frequencies at A: {o[0]:.3f}, {o[1]:.3f} THz")
for name, ends in connections.items():
    print(f"four-well descent from {name}: ends at {ends[0]} and {ends[1]}")
print(f"two-well descent from M: ends at {control_ends[0]} and {control_ends[1]}")
print(f"largest |x| on four-well descent from M = {reach_M:.4f} nm")
print(f"lowest pass A to B by flood fill, four-well = {pass4:.3f} eV")
print(f"lowest pass A to B by flood fill, two-well = {pass2:.3f} eV")
print(f"k1 (A to C) = {k1:.3e} 1/s")
print(f"km (C to A) = {km:.3e} 1/s")
print(f"k2 (C to D) = {k2:.3e} 1/s")
print(f"probability from C to reach B before A = {p_B:.4f}")
print(f"chain rate A to B = {k_AB:.3e} 1/s")
print(f"classical flux ceiling = {ceiling:.3e} 1/s")
print(f"mistaken rate using M = {k_wrong:.3e} 1/s")
print(f"mistaken rate / ceiling = {k_wrong/ceiling:.2f}")
for T in (500.0, temperature, 900.0):
    rates = all_rates(T)
    print(f"mistaken rate / chain rate at {T:.0f} K = {rates[5]/rates[4]:.1f}")
print(f"anharmonic factor in flux through x=-s = {anharmonic:.4f}")
print(f"tunnelling factor at P = {tunnelling:.4f}")
print(f"total quantum factor for k1 = {quantum:.4f}")
print(f"depth of C below M = {E['M']-E['C']:.4f} eV"
      f" = {(E['M']-E['C'])/thermal:.2f} kT")
print("success")
```

Running it gives:

```
a = 0.40 nm, b = 0.10 nm, k = 400 eV/nm^2
mass = 28 u, T = 600 K, kT = 0.0517 eV
Four-well surface: x (nm), y (nm), energy (eV), negative eigenvalues
  A:  -0.4000  -0.0000  -0.0000   0
  P:  -0.2828   0.0500   0.6300   1
  C:  -0.1386   0.0880   0.3271   0
  M:  -0.0000   0.1000   0.4800   1
  D:   0.1386   0.0880   0.3271   0
  R:   0.2828   0.0500   0.6300   1
  B:   0.4000  -0.0000  -0.0000   0
Two-well surface: x (nm), y (nm), energy (eV), negative eigenvalues
  A:  -0.4000   0.0000   0.0000   0
  M:  -0.0000   0.1000   0.4800   1
  B:   0.4000   0.0000   0.0000   0
saddle search start: x = 0.02, y = 0.00 nm; it finds M
Hessian at M, four-well: xx -36.00, yy 400.00 eV/nm^2
Hessian at M, two-well:  xx -36.00, yy 400.00 eV/nm^2
overlap of unstable mode at M with direction A-B = 1.000000
frequencies at P: 3.009 (imaginary), 6.195 THz
frequencies at M: 1.773 (imaginary), 5.909 THz
frequencies at A: 4.977, 8.060 THz
four-well descent from P: ends at A and C
four-well descent from M: ends at C and D
four-well descent from R: ends at D and B
two-well descent from M: ends at A and B
largest |x| on four-well descent from M = 0.1386 nm
lowest pass A to B by flood fill, four-well = 0.630 eV
lowest pass A to B by flood fill, two-well = 0.480 eV
k1 (A to C) = 3.307e+07 1/s
km (C to A) = 5.585e+09 1/s
k2 (C to D) = 1.065e+11 1/s
probability from C to reach B before A = 0.4872
chain rate A to B = 1.611e+07 1/s
classical flux ceiling = 3.389e+07 1/s
mistaken rate using M = 6.309e+08 1/s
mistaken rate / ceiling = 18.61
mistaken rate / chain rate at 500 K = 69.2
mistaken rate / chain rate at 600 K = 39.2
mistaken rate / chain rate at 900 K = 15.5
anharmonic factor in flux through x=-s = 0.9775
tunnelling factor at P = 1.0024
total quantum factor for k1 = 1.0162
depth of C below M = 0.1529 eV = 2.96 kT
success
```
